# Substitutional hydrogen in oxides: multicentre bond and shallow-donor condition, part 2

A hydrogen atom sits at the centre of an empty oxygen site in an oxide, among \(N\) equivalent cation orbitals. Two electrons fill a bonding state. The question is whether the Coulomb tail of the positive ion, screened by the static permittivity \(\varepsilon_r\), holds the third as a shallow donor electron.

Hydrogen 1s, \(h\), couples to each cation orbital by \(t\), hence by \(V=\sqrt N\,t\) to their symmetric sum \(a\) and not to the other combinations \(d\). Cation orbitals have energy \(\varepsilon_c\) and mutual coupling \(w\), so \(\varepsilon_a=\varepsilon_c+3w\). The conduction band (edge \(E_c=0\), mass \(m^*\)) is a radial chain with amplitudes \(u_j\) at \(r_j=jb\) and hopping \(\tau=\hbar^2/(2m^*b^2)\). Its first point, with Green function \(G\), couples to \(a\) by \(g\). A valence chain couples to \(h\) by \(g_v\). Band shifts at \(E_c\) give \(\varepsilon_a'=\varepsilon_a-g^2/\tau\) and \(\varepsilon_H'\). With both below \(E_c\), no short-range third-electron state exists when

\[
N t^2>(E_c-\varepsilon_H')(E_c-\varepsilon_a').
\tag{1}
\]

Generally, for host block \(Q\) with \(M\) levels below \(E_c\) and none at it, defect block \(P\) and coupling \(B\), eliminating the host gives

\[
K=P-E_c+B^\dagger(E_c-Q)^{-1}B .
\tag{8}
\]

\[
n(E<E_c)=M+n_-(K),
\tag{9}
\]

where \(n_-(K)\) counts negative eigenvalues.

The core, \(a\) and \(h\), has scattering length \(a_s\), defined by the zero-energy form \(u\propto r-a_s\) outside it:

\[
a_s=-b\,\frac{(g^2/\tau)(-\varepsilon_H')}
{V^2-\varepsilon_a'\varepsilon_H'} .
\tag{19}
\]

Equivalently, \(a_s=-b\lambda/(1-\lambda)\), where \(\lambda\) is the central-cell strength.

Without the core, the donor has hydrogenic binding \(E_0\) and Bohr radius \(a_B\). Its chain ground state is \(u_j=jy^j\), with \(1/y-y=2b/a_B\).

The example has \(N=4\), \(m^*=0.30\,m_e\), \(\varepsilon_r=8.50\), \(b=0.30\) nm, \(a_B=1.50\) nm, \(a_s=-0.130\) nm and \(E_0=56.5\) meV (55.9 meV on the chain). In eV, \(\varepsilon_c=0.40\), \(w=-0.80\), \(\varepsilon_a=-2.00\), \(\varepsilon_d=1.20\), \(\varepsilon_H=-4.50\), \(t=-2.20\), \(V=-4.40\), \(g=1.00\), \(\tau=1.411\), \(\varepsilon_a'=-2.709\), \(\varepsilon_H'=-4.456\); the isolated antibonding level is \(E_+=1.32\) and the threshold of (1) is \(|t_c|=1.737\).

### The central-cell shift

Let \(u\) and \(u_0\) be the radial donor functions with and without the core. Outside it they obey the same equation with energies \(E\) and \(-E_0\). Multiply each equation by the other function, subtract, and integrate outward from a small radius \(r_0\):

\[
(E+E_0)\int_{r_0}^{\infty}u u_0\,dr
=\frac{\hbar^2}{2m^*}\left[u_0u'-uu_0'\right]_{r_0}.
\]

For \(r_0\) and \(|a_s|\) much smaller than \(a_B\), the integral is close to one. Near the core, \(u_0\simeq Ar\) and \(u\simeq A(r-a_s)\), with \(A^2=4/a_B^3\) from the normalized hydrogenic function. The bracket is then \(A^2a_s\). Since \(E_0=\hbar^2/(2m^*a_B^2)\), the binding energy \(E_D=-E\) is

\[
E_D\simeq E_0\left(1-\frac{4a_s}{a_B}\right).
\tag{20}
\]

A test at \(b/a_B=0.001\), with the same short-range parameters, gives a diagonalized shift 1.004 times the predicted one. The test required agreement within 2%.

At the actual \(b/a_B=0.20\), (20) predicts a shift of 19.6 meV and a binding of 76.1 meV. Full diagonalization gives \(E_D=69.6\) meV, a shift of 13.6 meV from the chain without a core. The leading formula thus overestimates the shift by 44% of its diagonalized value.

The largest single correction at this spacing is the reduced donor amplitude at the first point. With \(q=y^2\), the norm of \(jy^j\) is \(\sum_jj^2q^j=q(1+q)/(1-q)^3\), so the normalized weight there is

\[
|u_1|^2=\frac{(1-q)^3}{1+q}.
\tag{21}
\]

Here \(y=\sqrt{1+0.20^2}-0.20=0.82\) and \(|u_1|^2=0.021\), while the small-spacing form \(4(b/a_B)^3\) gives 0.032. Scaling the leading shift by the ratio of these weights gives about 12.9 meV, close to the diagonalized 13.6 meV. The agreement is this close because two further corrections partly cancel. The Coulomb tail strengthens the repeated scattering by the core beyond what \(a_s\) contains, which adds 2.0 meV, and the energy dependence of the core removes 1.3 meV. The scaling is not a general substitute for diagonalization.

The donor state has 1.7% of its weight on \(h\) and \(a\), and its conduction part has a mean radius of 1.83 nm. It is an extended state with a small admixture of the antibonding core.

### Where the antibonding state goes

Inside the conduction band the chain Green function is

\[
G=\frac{x-i\sqrt{4\tau^2-x^2}}{2\tau^2},\qquad x=E-2\tau .
\]

The isolated antibonding state has weight \(|c_a^+|^2=0.637\) on \(a\), equal by orthogonality to the bonding weight on \(h\). If its mixing with the bonding state through the band is neglected, its self-energy is \(|c_a^+|^2g^2G\). The full width of its spectral peak at weak coupling is

\[
\Gamma=-2|c_a^+|^2g^2\,\mathrm{Im}\,G(E_+)
=|c_a^+|^2g^2\frac{\sqrt{4\tau^2-(E_+-2\tau)^2}}{\tau^2}.
\tag{22}
\]

This gives 0.76 eV; the calculated spectrum has a full width of 0.78 eV. The real part of the self-energy moves the peak down. Solving \(E=E_++|c_a^+|^2g^2(E-2\tau)/(2\tau^2)\) gives 1.04 eV, and the spectrum peaks at 1.02 eV. For these parameters the antibonding state is thus a broad resonance. The width in (22) scales as \(g^2\); where the coupling to the band is of this size, the state should not be sought as a sharp level in a supercell spectrum.

### Electron repulsion

The levels so far contain repulsion as a mean field. Its effect beyond that can be sized for the isolated pair. Take \(U_H=8.00\) eV for two electrons on hydrogen and \(U_a=2.00\) eV for two on \(a\). To keep the closed-shell levels unchanged, subtract the mean field of the opposite spin:

\[
\bar\varepsilon_H=-4.50-8.00\times0.637=-9.59\ \mathrm{eV},
\]
\[
\bar\varepsilon_a=-2.00-2.00\times0.363=-2.73\ \mathrm{eV}.
\]

With two electrons in a singlet, the states \(h^2\), \(ah\) and \(a^2\) give

\[
H_2=\begin{pmatrix}
2\bar\varepsilon_H+U_H&\sqrt2V&0\\
\sqrt2V&\bar\varepsilon_H+\bar\varepsilon_a&\sqrt2V\\
0&\sqrt2V&2\bar\varepsilon_a+U_a
\end{pmatrix}.
\tag{23}
\]

The factor \(\sqrt2\) arises because either electron can hop into the normalized singlet. With three electrons there is one hole. The states \(h^2a\) and \(a^2h\) have energies \(2\bar\varepsilon_H+\bar\varepsilon_a+U_H\) and \(2\bar\varepsilon_a+\bar\varepsilon_H+U_a\), and coupling of magnitude \(|V|\). The lowest energies are \(-19.44\) eV for two electrons and \(-17.90\) eV for three. Adding the third electron costs 1.53 eV, compared with the mean-field 1.32 eV.

For these parameters, correlation moves the third electron further above the band edge and favours the donor. The estimate leaves out repulsion between different sites and the coupling to bands, so it does not replace (1) by a many-electron threshold.

### Temperature, density and field

For uncompensated donors with a spin-degenerate ground state and no excited bound states, the ratio of neutral to ionized donors is \(2\exp[(\mu+E_D)/kT]\). For a nondegenerate electron gas, \(n=N_c\exp(\mu/kT)\), where \(N_c=2(2\pi m^*kT/h^2)^{3/2}\). Eliminating the chemical potential \(\mu\) and setting \(n\) equal to the ionized density gives

\[
\frac{n^2}{N_D-n}=\frac{N_c}{2}e^{-E_D/kT}\equiv K_D,
\quad
\frac n{N_D}=\frac{2}{1+\sqrt{1+4N_D/K_D}} .
\tag{24}
\]

At 300 K and \(N_D=10^{17}\ \mathrm{cm^{-3}}\), (24) gives 67% ionization. This figure is uncertain by several points. Adding the 2s and 2p excited states lowers it to 61%. Debye screening by the free electrons, with a length near 12 nm, reduces the binding to 57 meV and by itself raises it to 75%. A 70 meV donor is therefore useful at room temperature, but at this doping its density cannot be equated with the electron density. At \(N_D=10^{15}\ \mathrm{cm^{-3}}\), (24) gives 99% ionization, and the two densities nearly agree.

The isolated-donor picture fails when donor orbitals overlap. The usual Mott estimate \(N_D^{1/3}a_B\simeq0.25\), with the hydrogenic radius, gives \(4.6\times10^{18}\ \mathrm{cm^{-3}}\). The core makes the donor more compact, which would raise this density.

An electric field \(F\) lowers the Coulomb barrier. Along the direction of the electric force on the electron, which is opposite to the field, the potential energy \(-k/r-eFr\), with \(k=2E_0a_B\), has its maximum at \(r=\sqrt{k/eF}\), where it equals \(-2\sqrt{keF}\). This reaches the zero-field donor level at

\[
F=\frac{E_D^2}{4ek}\simeq0.07\ \mathrm{MV/cm}.
\tag{25}
\]

The simpler scale \(E_D/(ea_B)\) is 0.46 MV/cm. Equation (25) ignores the field's effect on the level itself; it marks where the top of the barrier falls to the zero-field level. Thermal escape is affected much earlier, because the barrier falls by \(2\sqrt{keF}\). At a tenth of this field it is already 22 meV lower, close to \(kT=26\) meV at 300 K. Tunnelling can also act at lower fields.

### Lattice response

Static screening assumes that the electron moves slowly enough for the lattice to follow it. With a rough optical phonon energy of 70 meV, the donor binding has the same size, so that separation is poor. For a high-frequency permittivity \(\varepsilon_\infty=3.70\), the polaron coupling is

\[
\alpha=\sqrt{\frac{E_{\rm Ry}\,m^*/m_e}{\hbar\omega}}
\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_r}\right)=1.17,
\tag{26}
\]

where \(E_{\rm Ry}\) is the Rydberg energy and \(\hbar\omega\) the phonon energy. The standard weak-coupling mass correction \(\alpha/6\) is 19%. It would raise \(E_0\) by the same fraction if 0.30 \(m_e\) were the bare mass, and must not be added if that mass already includes the lattice.

Cations may also relax outward. If \(t\propto d^{-2}\), where \(d\) is the hydrogen–cation distance, and all other parameters are fixed, the threshold is reached at a stretch of \(\sqrt{2.20/1.737}-1=12.5\%\). A stretch of 5% already reduces \(V^2\) to \(15.9\ \mathrm{eV}^2\), and (19) then gives \(a_s=-0.25\) nm, nearly twice its starting magnitude. In a real relaxation the cations also move apart, which weakens \(w\), raises \(\varepsilon_a\) and opposes this trend. If \(w\propto d^{-2}\) as well, the threshold moves to a stretch of 23%, and \(a_s\) at 5% is \(-0.20\) nm. Relaxed distances and couplings are therefore needed for a reliable donor energy.

### Comparison with a real oxide

The gap, mass and permittivity are in the rough regime of ZnO; the defect levels and couplings are not calculated for it. Shallow donors in ZnO have binding energies of a few tens of meV, typically near 50 meV, so the model's 70 meV is high. The mass is at the upper end of the usual range: \(0.24\,m_e\) alone would lower \(E_0\) to 45 meV. The core shift of 14 meV depends on the chosen \(b\), \(g\) and \(t\), and is the least transferable part of the result. In wurtzite the four contacts are not all equivalent, and in an amorphous oxide they vary from site to site. Hydrogen then also mixes with the \(d\) combinations, and (9) must be used with all cation orbitals retained in \(K\). Unequal contacts can reverse the donor count, but in the example the inequality must be large: with the sum of the four couplings fixed, reversal requires a root-mean-square deviation of 41% from their mean, for example two raised and two lowered by that amount. Only this deviation matters here, because the three \(d\) states are degenerate. Disorder also replaces the sharp band edge by a tail, for which a single \(E_c\) is insufficient.

### Implementation

1. Take orthonormal hydrogen and cation orbitals from the relaxed, positively charged defect. Otherwise retain their overlap.
2. Form \(K\) at the conduction edge, without counting host coupling twice. Leave the long-range Coulomb tail out of the host block: with it the host has its own bound levels below \(E_c\), and \(n_-(K)\) can change with cell size. In the example at \(|t|=1.50\) eV, where the third electron is deeply bound, a chain with the tail gives one negative eigenvalue for 30 or 120 points and two for 50 or 200. Include every cation combination that couples to hydrogen or lies near or below that edge. With unequal contacts, even a combination well above the edge can change the count.
3. Count the negative eigenvalues of \(K\). One indicates the donor configuration; two indicate a localized third-electron state.
4. Compute \(a_s\), and use (20) only when both \(|a_s|\) and \(b\) are small compared with \(a_B\). Otherwise diagonalize the core together with its Coulomb tail.

Two errors can change the count. If an approximate electronic-structure method places \(E_c\) too low while the defect levels and couplings stay fixed, the right side of (1) is too small and a donor is predicted too readily. A finite host with closed ends has a similar effect. For a chain of \(L\) points, the zero-energy response to a source at point 1 is proportional to \(L+1-j\), which gives an edge Green function \(-L/[(L+1)\tau]\) instead of \(-1/\tau\). The downward shift of \(a\) is then too small. With \(L=4000\), diagonalization gives \(|t_c|=1.7369\) eV against 1.7370 eV from the formula; with \(L=10\) it gives 1.716 eV. A periodic cell whose host has a state exactly at \(E_c\) errs the other way. The elimination in (8) then fails, and the core pulls that state slightly below \(E_c\), so that even a shallow donor appears to have a second level there.

The criterion assumes that hydrogen already occupies the oxygen site. Whether it does depends on formation energies and on competing hydrogen positions, which this model does not determine. The numerical output lists the main inputs and results.

## Numbers as computed

```
Energies are relative to the conduction edge unless called binding
Cation neighbours N: 4
Band gap: 3.40 eV
Effective mass / electron mass: 0.30
Static relative permittivity: 8.50
Radial spacing b: 0.30 nm
Cation orbital energy: 0.40 eV
Cation-cation coupling w: -0.80 eV
Hydrogen level eH: -4.50 eV
Hydrogen-cation coupling t: -2.20 eV
Conduction coupling g: 1.00 eV
Valence coupling gv: 0.50 eV
Valence chain hopping: 1.25 eV
Conduction chain hopping tau: 1.4111 eV
Symmetric cation level ea: -2.0000 eV
Other cation levels: 1.2000 eV
Collective coupling V: -4.4000 eV
Isolated bonding level: -7.8241 eV
Isolated antibonding level: 1.3241 eV
Bond order per H-cation contact: 0.4810
H electrons, isolated bond: 1.2733
H electrons, embedded defect: 1.2570
Embedded vacancy level without H: -2.2171 eV
Extra states below edge, all contacts: 1
Extra states below edge, no contacts: 2
Extra states below edge, one contact: 2
Dressed ea at band edge: -2.7087 eV
Dressed eH at band edge: -4.4555 eV
Critical |t|, isolated: 1.5000 eV
Critical |t|, embedded formula: 1.7370 eV
Critical |t|, diagonalization: 1.7369 eV
Central-cell strength lambda: 0.3022
Scattering length: -0.1299 nm
Donor Bohr radius: 1.4993 nm
Hydrogenic binding energy: 56.49 meV
Chain Coulomb binding, no central cell: 55.94 meV
First-order binding with scattering: 76.07 meV
Full-model donor binding: 69.58 meV
Large-radius shift / predicted shift: 1.0043
Donor weight on H and a: 1.679 %
Donor mean radius: 1.828 nm
Antibonding resonance peak: 1.022 eV
Antibonding resonance full width: 0.777 eV
Weak-coupling width formula at actual g: 0.765 eV
On-site repulsion on H: 8.00 eV
On-site repulsion on a: 2.00 eV
Correlated third-electron addition energy: 1.5349 eV
High-frequency relative permittivity: 3.70
Optical phonon energy: 70.0 meV
Polaron coupling alpha: 1.165
Weak-coupling polaron mass increase: 19.4 %
Outward stretch to threshold, t ~ d^-2: 12.5 %
Temperature: 300.0 K
Donor density: 1.00e+17 cm^-3
Ionized donor fraction: 67.4 %
Mott density estimate: 4.64e+18 cm^-3
Field scale binding/(e Bohr radius): 0.464 MV/cm
```
